# Why a late reference inflates the exponent of bias-temperature drift

## Question

I am analysing negative-bias-temperature stress on a p-channel transistor. The gate stays at the stress bias throughout, and I follow the threshold drift through the drain current. Suppose the true drift grows as $t^{0.15}$, with $t$ counted from the start of stress. My first reading comes 1 ms after stress begins, and I call that reading zero drift.

I am asked to show that the local exponent at 1 s then appears to be about 0.23. I can't see why. The reference only subtracts a constant, and a constant has no derivative, so shouldn't the exponent still be 0.15? And 1 ms is a thousandth of 1 s, so how could it matter?

## Answer

Subtracting a constant leaves the slope of the drift unchanged, but an exponent is a *relative* slope. The reference changes the quantity by which you divide. It matters because a drift with a small exponent does much of its growing early.

### The exponent at 1 s

Let $S$ be the magnitude of the true threshold shift, so that it is positive, and write

$$
S(t)=A\left(\frac{t}{1\ \mathrm{s}}\right)^n,\qquad n=0.15 .
$$

Here $A$ is the true drift at 1 s. With the first reading at $t_0$, the reported drift is

$$
D(t)=S(t)-S(t_0).
$$

The local exponent is the slope on a log-log plot:

$$
m(t)=\frac{d\ln D}{d\ln t}=\frac{1}{D}\frac{dD}{d\ln t}.
$$

Since $S(t_0)$ is constant, and $S$ is a power law,

$$
\frac{dD}{d\ln t}=\frac{dS}{d\ln t}=t\frac{dS}{dt}=nS(t).
$$

This is the part of your argument that is right. Now divide by $D$ rather than by $S$:

$$
m(t)=\frac{nS(t)}{S(t)-S(t_0)}
=\frac{n}{1-S(t_0)/S(t)}
=\frac{n}{1-(t_0/t)^n}.
$$

The amplitude $A$ has cancelled. For $t_0/t=10^{-3}$,

$$
\left(10^{-3}\right)^{0.15}=10^{-0.45}=0.3548,
$$

$$
m(1\ \mathrm{s})=\frac{0.15}{1-0.3548}=0.2325\approx0.23 .
$$

So the time ratio is a thousandth, but the drift ratio is more than a third. If the true drift at 1 s is 20.00 mV, the reference hides 7.10 mV and you report 12.90 mV.

### Does the current reading itself alter the exponent?

In the simplest linear-region model, at fixed drain voltage, the current is $I=K(V-S)$. Here $V$ is the overdrive before any drift, with the small drain-voltage correction absorbed into it, and $K$ is constant. The reference current is $I_0=K[V-S(t_0)]$. Multiplying the fractional loss of current by $V$ converts it to a voltage shift:

$$
V\frac{I_0-I}{I_0}
=V\frac{S(t)-S(t_0)}{V-S(t_0)}
=\frac{V}{V-S(t_0)}\,D(t).
$$

With $V=1.3$ V and $S(t_0)=7.10$ mV, the factor in front is 1.0055. It does not depend on $t$, so it drops out of the logarithmic derivative. The exponent comes from the subtraction, not from this conversion.

### Limits that show what is happening

Put $L=\ln(t/t_0)$ and $x=nL$. Then $(t_0/t)^n=e^{-x}$, and

$$
m=\frac{n}{1-e^{-x}}=\frac{1}{L}\,\frac{x}{1-e^{-x}} .
$$

Expanding the exponential gives $1-e^{-x}=x(1-x/2+x^2/6-\cdots)$. Its reciprocal, through second order, contains $x/2-x^2/6$ from the first power of the correction and $x^2/4$ from its square. Therefore

$$
\frac{x}{1-e^{-x}}=1+\frac{x}{2}+\frac{x^2}{12}+\cdots,
\qquad
m=\frac1L+\frac n2+\frac{n^2L}{12}+\cdots .
$$

At 1 s, $L=\ln 1000=6.908$, and the three terms are

$$
0.1448+0.0750+0.0130=0.2327\ \text{(summed before rounding)},
$$

close to the full value of 0.2325.

The first term does not contain $n$. It is what you would find for purely logarithmic drift, $D\propto\ln(t/t_0)$, whose exponent is $1/L$. Such a logarithmic drift, which contains no power law at all, would thus show an exponent of 0.145 at 1 s. Also, for $x>0$ we have $0<1-e^{-x}<1$ and $1-e^{-x}<x$, so $m$ exceeds both $n$ and $1/L$.

At long times $(t_0/t)^n\to0$ and $m\to n$, but slowly. For your 1 ms reference, the exponent is 0.51 at 0.01 s, 0.30 at 0.1 s, 0.20 at 10 s, and still 0.165 at $10^4$ s. To reach a chosen value $M>n$, set $m=M$:

$$
1-\left(\frac{t_0}{t}\right)^n=\frac nM
\quad\Longrightarrow\quad
\frac{t}{t_0}=\left(1-\frac nM\right)^{-1/n}.
$$

For $M=0.16$, the bracket is $1-0.9375=0.0625$. With $t_0=1$ ms you must wait $1.07\times10^5$ s, about 30 hours. Alternatively, to see 0.16 at 1 s, you would need a reference at 9.4 ns. Both figures assume that the same power law holds over the whole interval.

### What if the clock starts at the reference?

Let $s=t-t_0$ be the time since the first reading. Then $D=A[(s+t_0)^n-t_0^n]$, with times in seconds. Differentiating with respect to $s$, then multiplying by $s/D$, gives

$$
m_s=\frac{d\ln D}{d\ln s}
=\frac{n s(s+t_0)^{n-1}}{(s+t_0)^n-t_0^n}.
$$

At $s=1$ s this is 0.2322, so the choice of clock hardly matters there. It matters near the reference. For $s\ll t_0$, the denominator becomes $n t_0^{n-1}s$, the numerator becomes the same expression, and $m_s\to1$. With the original clock, $m$ instead diverges as $t\to t_0$, because $D\to0$ while its slope stays finite.

### A check that builds the drift from traps

Let the drift come from independent traps, each filling as $1-e^{-t/\tau}$, with weight proportional to $\tau^n$ per unit of $\ln\tau$. For an unlimited range of $\tau$, substitute $u=t/\tau$:

$$
\int_0^\infty \frac{d\tau}{\tau}\,\tau^n(1-e^{-t/\tau})
=t^n\int_0^\infty u^{-n-1}(1-e^{-u})\,du .
$$

The last integral is a finite number for $0<n<1$, so the sum grows as $t^n$.

I evaluated the sum numerically with capture times from 1 µs to $10^{16}$ s, subtracted its value at 1 ms, and took the log-log slope. At 1 s the slope was 0.2325, in agreement with the formula. Traps faster than 1 µs were left out: they are essentially full by 1 ms, so they add the same amount to the reference and to every later reading.

This also shows a limit of the data. A fast contribution completed before the reference leaves no trace in $D$, so $D$ cannot tell you the total drift.

### Recovering 0.15

Use differences between readings, from which the reference drops out. Take times $t_1$, $rt_1$ and $r^2t_1$, with reported drifts $D_1,D_2,D_3$. Then

$$
D_2-D_1=S(t_1)(r^n-1),\qquad
D_3-D_2=r^nS(t_1)(r^n-1),
$$

$$
\frac{D_3-D_2}{D_2-D_1}=r^n,
\qquad
n=\frac{1}{\ln r}\ln\frac{D_3-D_2}{D_2-D_1}.
$$

Applied to the trap sum at 0.1, 1 and 10 s, this returns 0.1500. It gives the exponent of the part still growing, provided that part follows one power law over the three times. It also needs the reading to be linear in $S$: the mobility loss considered below ($a=1$ V$^{-1}$) would turn 0.150 into 0.144. The price is sensitivity to noise: an error in $D_2$ moves the two differences in opposite directions, and $+0.1$ mV in $D_2$ alone lowers the result to 0.137.

A straight-line fit to $\ln D$ is no substitute. With 31 readings equally spaced in $\ln t$ from 1 to 1000 s, the fitted exponent is 0.193.

Extrapolation suffers too. If you continue the reported drift from 1 s with its local exponent, then at $10^4$ s you predict

$$
12.90\ \mathrm{mV}\times(10^4)^{0.2325}=109.8\ \mathrm{mV},
$$

whereas the assumed true law gives $20.00\times(10^4)^{0.15}=79.6$ mV. The prediction is 38% above the true value. It starts 7.10 mV too low at 1 s and crosses the true curve when $t^{0.0825}=20.00/12.90$, at roughly 200 s.

### How far would a real transistor move the result?

The numbers above suit, roughly, a p-channel transistor with 2 nm of SiO$_2$ at 125 °C. With 1.5 V across the oxide, the field is 7.5 MV/cm, which is accelerated stress rather than gentle use. The 20 mV amplitude is a rough choice and varies greatly with processing. Real drift need not keep one exponent over many decades, and then $n$ in the formula must be replaced by the true local exponent at $t$, with the actual ratio $S(t_0)/S(t)$ in the denominator.

Temperature is the largest of the reading errors I sized. Suppose the device is 0.1 K warmer at the later readings than at the reference. If mobility falls as $T^{-3/2}$ and the threshold magnitude falls by 1 mV/K, the false drift is approximately

$$
e=1300\ \mathrm{mV}\times\frac{1.5\times0.1}{398.15}-0.1\ \mathrm{mV}
\approx0.39\ \mathrm{mV}.
$$

If the warming is over well before 1 s, this is a constant added to $D$ but not to its slope, so $m$ becomes about $0.2325\times12.90/(12.90+0.39)=0.226$, a change of $-0.007$. If the device is still warming, the slope changes too. For a steady rise that reaches 0.1 K at 1 s, $de/d\ln t\approx e$, and $m\approx(3.00+0.39)/(12.90+0.39)=0.255$, a change of $+0.022$. The other errors, each taken alone, are smaller:

- A reference taken 20% later than intended changes $m$ by $+0.004$.
- Mobility loss from trapped charge, as $1/(1+aS)$ with $a=1$ V$^{-1}$, changes it by $-0.003$.
- Mobility reduction by the gate field, as $1/(1+\theta v)$ with $v=V-S$ and $\theta=0.3$ V$^{-1}$, changes it by $+0.0007$.

With the settled temperature step the magnitudes add to 0.014, but the effects do not simply add. The two mobility terms barely move the exponent, yet they rescale the reported drift at 1 s, to about 29 mV for $a=1$ V$^{-1}$ and to about 9.4 mV for $\theta=0.3$ V$^{-1}$. The same 0.1 K step then shifts $m$ by $-0.003$ or $-0.010$ respectively. Take a settled step of $\pm0.1$ K and a reference time off by $\pm20\%$, with each mobility term present or absent. The exponent then lies between about 0.22 and 0.25. A temperature still drifting by 0.1 K per second at the reading would by itself move it by about $\pm0.02$. "About 0.23" is a fair statement if you allow an uncertainty of one or two units in the second decimal. The third and fourth decimals belong to the model alone.

Gate leakage can be sized as hole charge per area, times an attempt rate, times the tunnelling probability through the oxide. For a 4.5 eV barrier, an effective mass of 0.4 electron masses and an attempt rate of $4.8\times10^{13}$ s$^{-1}$, this gives about $10^{-3}$ A/cm$^2$. In a device 10 µm wide and 1 µm long, carrying 67 µA, that current corresponds to about 3 µV of drift if all of it appeared between the two readings; a steady leakage is present in both and almost cancels in $I_0-I$. This is only a rough figure, because tunnelling depends exponentially on the barrier and the mass: an effective mass of 0.32 instead of 0.4 raises it about fourteenfold, to roughly 40 µV. Starting the holes 0.2 eV above the band edge and using the exact rather than the semiclassical transmission raises both figures three- to fourfold, to about 10 and 120 µV. These ceilings are still at most about 1% of 12.90 mV.

The charge injected in 1 s is about $10^{-3}$ C/cm$^2$, far below a rough breakdown charge of 1 C/cm$^2$. That figure belongs to thicker oxides under high-field injection; for a 2 nm oxide in direct tunnelling the breakdown charge depends strongly on voltage and at low voltage is typically orders of magnitude larger. The same current for $10^4$ s would inject more than 10 C/cm$^2$, so this crude comparison says nothing either way about breakdown in the long extrapolation. The values at $10^4$ s and beyond show what the power law implies, not that a given oxide would survive.

Finally, all this assumes that the bias is never removed. If you interrupt the stress to read the threshold, some of the drift can recover before the reading, and that needs a separate model. A reference that truly represents the unstressed device has $S(t_0)=0$, and the formula then returns $m=n$. The remaining figures are in the numerical output below.

## Computed values

```
true exponent: 0.15; reference delay: 1.0 ms
reading time: 1.0 s; temperature: 398.15 K
overdrive: 1.3 V; oxide voltage: 1.5 V
oxide thickness: 2.0 nm
oxide field: 7.50 MV/cm
true drift at 1 s: 20.00 mV
drift hidden by reference: 7.10 mV
reported drift at 1 s: 12.90 mV
hidden fraction at 1 s: 0.3548
apparent exponent at 1 s, from traps: 0.2325
apparent exponent at 1 s, from formula: 0.2325
current-to-drift scale factor: 1.00549
ln(t/t0) at 1 s: 6.9078
series terms: 0.14476, 0.07500, 0.01295
sum of three series terms: 0.2327
exponent for logarithmic drift: 0.1448
exponent 1 s after reference, restarted clock: 0.2322
apparent exponent at 0.01 s: 0.5136
apparent exponent at 0.1 s: 0.3007
apparent exponent at 1 s: 0.2325
apparent exponent at 10 s: 0.2003
apparent exponent at 100 s: 0.1824
apparent exponent at 1000 s: 0.1716
apparent exponent at 10000 s: 0.1647
exponent at 1 s for reference at 1e-06 s: 0.1716
exponent at 1 s for reference at 0.001 s: 0.2325
exponent at 1 s for reference at 0.1 s: 0.5136
exponent recovered from 0.1, 1, 10 s: 0.1500
stress time for exponent 0.16: 1.065e+05 s
reference delay for 0.16 at 1 s: 9.39 ns
fitted exponent from 1 to 1000 s: 0.1926
true drift at 10000 s: 79.6 mV
extrapolated drift at 10000 s: 109.8 mV
extrapolated/true drift: 1.379
gate-field mobility coefficient: 0.3 1/V
trapped-charge mobility coefficient: 1.0 1/V
threshold temperature slope: 1.0 mV/K
exponent change, mobility reduction by gate field: +0.00065
exponent change, mobility loss by trapped charge: -0.00294
exponent change, reference later by 20 percent: +0.00360
exponent change, warming by 0.1 K: -0.00677
sum of absolute exponent changes: 0.0140
hole barrier: 4.5 eV; mass ratio: 0.4
attempt energy: 0.2 eV; rate: 4.84e+13 1/s
barrier transmission: 1.3e-11
leakage density: 1.4e-03 A/cm2
gate width, length: 10, 1 um
mobility: 60 cm2/Vs; drain: 0.05 V
drain current: 67.3 uA
leakage as voltage error: 2.8e+00 uV
charge injected in 1 s: 1.4e-03 C/cm2
rough charge to breakdown: 1 C/cm2
```
